# Space-Group Characters from PAW Pseudo Orbitals and Their S-Weighted Overlaps: a program that tests the result

```python
# Result under test: the PAW map T = 1 + sum |phi - phi_ps><p| commutes with
# space-group operations P_g; hence D(g) = <ps_m| S P_g |ps_n>, S = T^dagger T,
# is the all-electron representation matrix, and for an irreducible level the
# normalized pseudo orbitals give the same characters.
# Model: 2D crystal, plane group p4g, four equivalent atoms, hartree units.
# k is in reciprocal-lattice units; c is the common squared pseudo norm.
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.integrate import quad

n_grid, cell, radius = 24, 8.0, 1.9
well_depth, well_width = 1.5, 0.9
amp_s, amp_p = 1.5, 3.0
step = cell / n_grid
dim = n_grid**2
x_site = 0.2
atoms = np.array([[x_site, 0.5 + x_site], [1 - x_site, 0.5 - x_site],
                  [0.5 - x_site, x_site], [0.5 + x_site, 1 - x_site]])
points = np.array([[i, j] for i in range(n_grid) for j in range(n_grid)])
half = [0.5, 0.5]
ops = {"E": ([[1, 0], [0, 1]], [0, 0]), "C2": ([[-1, 0], [0, -1]], [0, 0]),
       "C4": ([[0, -1], [1, 0]], [0, 0]), "C4inv": ([[0, 1], [-1, 0]], [0, 0]),
       "gx": ([[-1, 0], [0, 1]], half), "gy": ([[1, 0], [0, -1]], half),
       "md": ([[0, 1], [1, 0]], half), "md2": ([[0, -1], [-1, 0]], half)}
ops = {name: (np.array(R), np.array(t)) for name, (R, t) in ops.items()}
images = [np.array([i, j]) for i in (-1, 0, 1) for j in (-1, 0, 1)]


def bump(u):
    return np.where(u < 1, (1 - u)**2, 0.0)


# projectors are dual to the pseudo partial waves 1, x, y inside the sphere
def disk_integral(f, l):
    angular = 2 * np.pi if l == 0 else np.pi
    return quad(lambda r: angular * r**(2 * l + 1) * f((r / radius)**2),
                0, radius)[0]


proj_norm = [1 / disk_integral(bump, l) for l in (0, 1)]
q_channel = [disk_integral(lambda u, a=a: (1 + a * bump(u) * (1 - 3 * u))**2 - 1, l)
             for l, a in ((0, amp_s), (1, amp_p))]


def bloch_channels(k):
    """Bloch sums of projectors and of phi - phi_ps; columns: atom x (s, px, py)."""
    proj = np.zeros((dim, 12), complex)
    diff = np.zeros((dim, 12), complex)
    for a, tau in enumerate(atoms):
        for L in images:
            d = cell * (points / n_grid - tau - L)
            u = (d**2).sum(1) / radius**2
            w = bump(u)
            phase = np.exp(2j * np.pi * np.dot(k, L))
            for i, ang in enumerate((np.ones(dim), d[:, 0], d[:, 1])):
                l = min(i, 1)
                proj[:, 3*a + i] += phase * proj_norm[l] * ang * w
                diff[:, 3*a + i] += phase * (amp_s, amp_p)[l] * ang * w * (1 - 3*u)
    return proj, diff


def paw_map(k, weights=np.ones(12)):
    proj, diff = bloch_channels(k)
    return np.eye(dim) + step**2 * (diff * weights) @ proj.conj().T


def hamiltonian(k):
    def second_difference(kc):
        K = 2 * np.eye(n_grid, dtype=complex)
        K -= np.eye(n_grid, k=1) + np.eye(n_grid, k=-1)
        K[-1, 0] -= np.exp(2j * np.pi * kc)
        K[0, -1] -= np.exp(-2j * np.pi * kc)
        return K
    one = np.eye(n_grid)
    kinetic = np.kron(second_difference(k[0]), one) + np.kron(one, second_difference(k[1]))
    potential = np.zeros(dim)
    for tau in atoms:
        for L in images:
            d = cell * (points / n_grid - tau - L)
            potential -= well_depth * np.exp(-(d**2).sum(1) / (2 * well_width**2))
    return kinetic / (2 * step**2) + np.diag(potential)


def operation(name, k):
    """(P_g psi)(r) = psi(g^-1 r): source index and Bloch phase for each point."""
    R, t = ops[name]
    source = (points - np.rint(t * n_grid).astype(int)) @ R
    L = source // n_grid
    source = source - L * n_grid
    return source[:, 0] * n_grid + source[:, 1], np.exp(2j * np.pi * (L @ k))


def act(P, X):
    return P[1][:, None] * X[P[0]]


def act_right(A, P):
    B = np.empty((A.shape[0], dim), complex)
    B[:, P[0]] = A * P[1]
    return B


def herm(A):
    return (A + A.conj().T) / 2


def group_levels(energies):
    cuts = np.where(np.diff(energies) > 1e-7)[0] + 1
    return np.split(np.arange(len(energies)), cuts)[:-1]


def show(z):
    z = complex(round(z.real, 4) + 0.0, round(z.imag, 4) + 0.0)
    return f"{z.real:.4f}" if z.imag == 0 else f"{z.real:.4f}{z.imag:+.4f}i"


print(f"cell edge {cell:.1f} bohr, grid {n_grid} x {n_grid}, sphere radius {radius:.1f} bohr")
print(f"site parameter x = {x_site:.1f}; well depth {well_depth:.1f} hartree, "
      f"width {well_width:.1f} bohr")
print(f"augmentation amplitudes: s {amp_s:.1f}, p {amp_p:.1f} (dimensionless)")

wave_vectors = {"Gamma": (np.array([0.0, 0.0]), 4), "M": (np.array([0.5, 0.5]), 3),
                "line(0.3,0)": (np.array([0.3, 0.0]), 3)}
worst_commutator = worst_rotation = worst_character = 0.0
reducibility = {}
saved = {}
for label, (k, n_levels) in wave_vectors.items():
    T = paw_map(k)
    proj, diff = bloch_channels(k)
    little = []
    for name, (R, t) in ops.items():
        P = operation(name, k)
        k_rot = R @ k
        # rotation law of projectors and partial-wave differences
        proj_rot, diff_rot = bloch_channels(k_rot)
        for a, tau in enumerate(atoms):
            moved = R @ tau + t
            b = next(j for j in range(4)
                     if np.allclose(moved - atoms[j], np.rint(moved - atoms[j])))
            L = np.rint(moved - atoms[b])
            D_site = np.exp(-2j * np.pi * (k_rot @ L)) * block_diag(1, R)
            for old, new in ((proj, proj_rot), (diff, diff_rot)):
                error = act(P, old[:, 3*a:3*a+3]) - new[:, 3*b:3*b+3] @ D_site
                worst_rotation = max(worst_rotation, abs(error).max())
        error = act(P, T) - act_right(paw_map(k_rot), P)
        worst_commutator = max(worst_commutator, abs(error).max())
        if np.allclose(k_rot - k, np.rint(k_rot - k)):
            little.append(name)
    H = hamiltonian(k)
    S = herm(T.conj().T @ T)
    e_ae, U = eigh(H, subset_by_index=[0, 11])
    e_ps, V = eigh(herm(T.conj().T @ H @ T), S, subset_by_index=[0, 11])
    assert np.allclose(e_ae, e_ps, atol=1e-9)
    levels = group_levels(e_ae)[:n_levels]
    assert len(levels) == n_levels
    reducibility[label] = []
    for number, index in enumerate(levels, 1):
        u, v = U[:, index], V[:, index]
        N = v.conj().T @ v
        c = np.trace(N).real / len(index)
        assert np.allclose(N, c * np.eye(len(index)), atol=1e-7)
        normalized = v / np.sqrt(np.diag(N).real)
        chi, raw = {}, {}
        for name in little:
            P = operation(name, k)
            D = v.conj().T @ S @ act(P, v)
            chi_ae = np.trace(u.conj().T @ act(P, u))
            chi_norm = np.trace(normalized.conj().T @ act(P, normalized))
            chi[name] = np.trace(D)
            raw[name] = np.trace(v.conj().T @ act(P, v))
            assert np.allclose(act(P, v), v @ D, atol=1e-7)
            assert np.allclose(D.conj().T @ D, np.eye(len(index)), atol=1e-7)
            worst_character = max(worst_character, abs(chi[name] - chi_ae),
                                  abs(chi_norm - chi_ae))
        mean_square = np.mean([abs(z)**2 for z in chi.values()])
        reducibility[label].append(int(round(mean_square)))
        assert abs(mean_square - round(mean_square)) < 1e-6
        print(f"{label} level {number}: E = {e_ae[index[0]]:.5f} hartree, dim {len(index)}, "
              f"mean |chi|^2 = {mean_square:.3f}, c = {c:.5f}")
        shown = [g for g in ("C4", "C2", "gx", "gy", "md") if g in little]
        print("   chi (S-weighted): " + ", ".join(f"{g} {show(chi[g])}" for g in shown))
        print("   chi (raw pseudo): " + ", ".join(f"{g} {show(raw[g])}" for g in shown))
    saved[label] = (k, H, T, S, U, V, levels)

assert worst_rotation < 1e-11 and worst_commutator < 1e-11
assert worst_character < 1e-7
assert set(reducibility["Gamma"]) == {1}
assert set(reducibility["M"]) == {1, 2}
print(f"largest error of rotation law: {worst_rotation:.1e}")
print(f"largest element of P T - T P: {worst_commutator:.1e}")
print(f"largest character error, S-weighted or normalized: {worst_character:.1e}")

# mixed set of two one-dimensional levels: individual normalization fails
k, H, T, S, U, V, levels = saved["Gamma"]
min_S = eigh(S, eigvals_only=True, subset_by_index=[0, 0])[0]
assert min_S > 0
print(f"smallest eigenvalue of S at Gamma: {min_S:.4f}")
singles = [index[0] for index in levels if len(index) == 1]
P4 = operation("C4", k)
first, second = V[:, singles[0]], V[:, singles[1]]
chi_a, chi_b = [np.vdot(S @ f, act(P4, f[:, None])[:, 0]).real for f in (first, second)]
assert abs(chi_a + chi_b) < 1e-7
mixed = np.column_stack([first + second, first - second]) / np.sqrt(2)
N = mixed.conj().T @ mixed
M = mixed.conj().T @ act(P4, mixed)
naive = np.sum(np.diag(M) / np.diag(N)).real
cured = np.trace(np.linalg.solve(N, M)).real
true = np.trace(mixed.conj().T @ S @ act(P4, mixed)).real
c_a, c_b = np.vdot(first, first).real, np.vdot(second, second).real
assert abs(naive - 2 * chi_a * (c_a - c_b) / (c_a + c_b)) < 1e-7
assert abs(cured - true) < 1e-7 and abs(naive - true) > 1e-3
print(f"mixed pair at Gamma: c_a = {c_a:.5f}, c_b = {c_b:.5f}, chi_a(C4) = {chi_a:.4f}")
print(f"   C4 trace: S-weighted {round(true, 5) + 0.0:.5f}, normalized one by one "
      f"{naive:.5f}, Tr N^-1 M {round(cured, 5) + 0.0:.5f}")

# deliberate violations of the assumptions on the augmentation
no_py = np.tile([1.0, 1.0, 0.0], 4)
unequal = np.ones(12)
unequal[0] = 2.0
for text, weights in (("p_y channel omitted", no_py), ("one atom with doubled s amplitude", unequal)):
    T_bad = paw_map(k, weights)
    violation = abs(act(P4, T_bad) - act_right(T_bad, P4)).max()
    assert violation > 1e-3
    print(f"{text}: largest element of P T - T P = {violation:.4f}")
ground = U[:, :1]
pseudo_bad = np.linalg.solve(T_bad, ground)
chi_bad = np.vdot(T_bad @ pseudo_bad, T_bad @ act(P4, pseudo_bad)).real
chi_good = np.vdot(ground, act(P4, ground)).real
assert abs(chi_bad - chi_good) > 1e-4
print(f"   lowest Gamma level, C4: all-electron {chi_good:.5f}, "
      f"S-weighted with unequal atoms {chi_bad:.5f}")

# usual overlap operator 1 + sum |p> q <p| with its own eigenproblem
proj, _ = bloch_channels(k)
q_all = np.tile([q_channel[0], q_channel[1], q_channel[1]], 4)
S_usual = herm(np.eye(dim) + step**2 * (proj * q_all) @ proj.conj().T)
min_usual = eigh(S_usual, eigvals_only=True, subset_by_index=[0, 0])[0]
assert min_usual > 0
e_us, W = eigh(H, S_usual, subset_by_index=[0, 11])
pair = next(index for index in group_levels(e_us) if len(index) == 2)
w = W[:, pair]
N = w.conj().T @ w
c_us = np.trace(N).real / 2
assert np.allclose(N, c_us * np.eye(2), atol=1e-7)
for name in ops:
    P = operation(name, k)
    assert abs(act(P, S_usual) - act_right(S_usual, P)).max() < 1e-11
    D = w.conj().T @ S_usual @ act(P, w)
    assert np.allclose(D.conj().T @ D, np.eye(2), atol=1e-7)
    assert np.allclose(w.conj().T @ act(P, w) / c_us, D, atol=1e-7)
difference = abs(S_usual - S).max()
assert difference > 1e-4
print(f"usual overlap operator: smallest eigenvalue {min_usual:.4f}, "
      f"twofold Gamma level c = {c_us:.5f}")
print(f"   largest element of its difference from T^dagger T: {difference:.4f}")
print("checks complete")
```

Output:

```
cell edge 8.0 bohr, grid 24 x 24, sphere radius 1.9 bohr
site parameter x = 0.2; well depth 1.5 hartree, width 0.9 bohr
augmentation amplitudes: s 1.5, p 3.0 (dimensionless)
Gamma level 1: E = -0.60306 hartree, dim 1, mean |chi|^2 = 1.000, c = 0.79229
   chi (S-weighted): C4 1.0000, C2 1.0000, gx 1.0000, gy 1.0000, md 1.0000
   chi (raw pseudo): C4 0.7923, C2 0.7923, gx 0.7923, gy 0.7923, md 0.7923
Gamma level 2: E = -0.45042 hartree, dim 2, mean |chi|^2 = 1.000, c = 0.70862
   chi (S-weighted): C4 0.0000, C2 -2.0000, gx 0.0000, gy 0.0000, md 0.0000
   chi (raw pseudo): C4 0.0000, C2 -1.4172, gx 0.0000, gy 0.0000, md 0.0000
Gamma level 3: E = -0.36646 hartree, dim 1, mean |chi|^2 = 1.000, c = 0.66773
   chi (S-weighted): C4 -1.0000, C2 1.0000, gx -1.0000, gy -1.0000, md 1.0000
   chi (raw pseudo): C4 -0.6677, C2 0.6677, gx -0.6677, gy -0.6677, md 0.6677
Gamma level 4: E = -0.01412 hartree, dim 1, mean |chi|^2 = 1.000, c = 1.17135
   chi (S-weighted): C4 1.0000, C2 1.0000, gx -1.0000, gy -1.0000, md -1.0000
   chi (raw pseudo): C4 1.1713, C2 1.1713, gx -1.1713, gy -1.1713, md -1.1713
M level 1: E = -0.49990 hartree, dim 2, mean |chi|^2 = 2.000, c = 0.76003
   chi (S-weighted): C4 0.0000, C2 -2.0000, gx 0.0000, gy 0.0000, md -2.0000
   chi (raw pseudo): C4 0.0000, C2 -1.5201, gx 0.0000, gy 0.0000, md -1.5201
M level 2: E = -0.47922 hartree, dim 2, mean |chi|^2 = 1.000, c = 0.75321
   chi (S-weighted): C4 0.0000, C2 2.0000, gx 0.0000, gy 0.0000, md 0.0000
   chi (raw pseudo): C4 0.0000, C2 1.5064, gx 0.0000, gy 0.0000, md 0.0000
M level 3: E = 0.17634 hartree, dim 2, mean |chi|^2 = 1.000, c = 1.05469
   chi (S-weighted): C4 0.0000, C2 2.0000, gx 0.0000, gy 0.0000, md 0.0000
   chi (raw pseudo): C4 0.0000, C2 2.1094, gx 0.0000, gy 0.0000, md 0.0000
line(0.3,0) level 1: E = -0.58135 hartree, dim 1, mean |chi|^2 = 1.000, c = 0.78821
   chi (S-weighted): gy 0.5878-0.8090i
   chi (raw pseudo): gy 0.4633-0.6377i
line(0.3,0) level 2: E = -0.49784 hartree, dim 1, mean |chi|^2 = 1.000, c = 0.75334
   chi (S-weighted): gy -0.5878+0.8090i
   chi (raw pseudo): gy -0.4428+0.6095i
line(0.3,0) level 3: E = -0.43365 hartree, dim 1, mean |chi|^2 = 1.000, c = 0.70112
   chi (S-weighted): gy 0.5878-0.8090i
   chi (raw pseudo): gy 0.4121-0.5672i
largest error of rotation law: 2.7e-15
largest element of P T - T P: 2.5e-16
largest character error, S-weighted or normalized: 1.7e-15
smallest eigenvalue of S at Gamma: 0.6778
mixed pair at Gamma: c_a = 0.79229, c_b = 0.66773, chi_a(C4) = 1.0000
   C4 trace: S-weighted 0.00000, normalized one by one 0.17062, Tr N^-1 M 0.00000
p_y channel omitted: largest element of P T - T P = 0.0360
one atom with doubled s amplitude: largest element of P T - T P = 0.0433
   lowest Gamma level, C4: all-electron 1.00000, S-weighted with unequal atoms 1.00960
usual overlap operator: smallest eigenvalue 0.8800, twofold Gamma level c = 0.61409
   largest element of its difference from T^dagger T: 0.1100
checks complete
```
